# The Einstein A coefficient of the [C II] 158 micron line: test program

```python
# Result under test: the magnetic-dipole (M1) decay 2P(J=3/2) -> 2P(J=1/2)
# of C+ has line strength S = 4/3 (units mu_B^2) and Einstein coefficient
#   A = 16 pi^3 mu_0 mu_B^2 S / (3 h lambda^3 g_u),  g_u = 4,
# which is 2.3e-6 per second at lambda = 158 micron.
# L, S, J: orbital, spin, total angular momentum in units of hbar.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

pi, c, h, hbar, mu0 = np.pi, const.c, const.h, const.hbar, const.mu_0
mu_B = const.physical_constants["Bohr magneton"][0]
a0 = const.physical_constants["Bohr radius"][0]
g_spin = abs(const.physical_constants["electron g factor"][0])
wavelength = 158e-6
g_upper, g_lower = 4, 2


def angular_momentum(j):
    """Cartesian matrices of an angular momentum j, basis m = j ... -j."""
    m = np.arange(j, -j - 1, -1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    lowering = raising.T
    return np.array([(raising + lowering) / 2,
                     (raising - lowering) / 2j,
                     np.diag(m)], dtype=complex)


# Product basis of one p electron: 3 orbital times 2 spin states
L = np.array([np.kron(x, np.eye(2)) for x in angular_momentum(1)])
S = np.array([np.kron(np.eye(3), x) for x in angular_momentum(0.5)])
J = L + S
spin_orbit = sum(L[i] @ S[i] for i in range(3))
# The small J_z term only separates the degenerate states by M
energies, states = np.linalg.eigh(spin_orbit + 0.01 * J[2])
lower, upper = states[:, :2], states[:, 2:]
J_squared = sum(x @ x for x in J)
assert np.allclose(J_squared @ lower, 0.75 * lower)
assert np.allclose(J_squared @ upper, 3.75 * upper)


def elements(operator, bra, ket):
    return np.array([bra.conj().T @ x @ ket for x in operator])


def strength(operator, bra, ket):
    return np.sum(np.abs(elements(operator, bra, ket)) ** 2)


# Line strength from explicit matrix elements against the spin sum argument
S_direct = strength(L + 2 * S, lower, upper)
total_spin_sum = strength(S, states, lower)
inside_spin_sum = strength(S, lower, lower)
gamma = (0.75 + 0.75 - 2) / (2 * 0.75)
assert np.isclose(total_spin_sum, 2 * 0.75)
assert np.allclose(elements(S, lower, lower),
                   gamma * elements(J, lower, lower))
assert np.isclose(inside_spin_sum, 2 * gamma**2 * 0.75)
S_derived = 2 * 0.75 - 2 * gamma**2 * 0.75
assert np.isclose(S_direct, S_derived) and np.isclose(S_direct, 4 / 3)
assert strength(J, lower, upper) < 1e-20

# Every upper state has the same share of the line strength
moments = elements(L + 2 * S, lower, upper)
shares = np.sum(np.abs(moments) ** 2, axis=(0, 1))
assert np.allclose(shares, S_derived / g_upper)

# Parity: dipole integrals p-p vanish, the s-p control does not
cosines, weights = np.polynomial.legendre.leggauss(8)
phi = 2 * pi * np.arange(12) / 12
ct, ph = np.meshgrid(cosines, phi, indexing="ij")
st = np.sqrt(1 - ct**2)
direction = np.array([st * np.cos(ph), st * np.sin(ph), ct])
w = np.repeat(weights[:, None], 12, axis=1) / 24
p_p = np.einsum("iab,jab,kab,ab->ijk", direction, direction, direction, w)
s_p = np.einsum("iab,jab,ab->ij", direction, direction, w)
assert np.max(np.abs(p_p)) < 1e-13
assert np.allclose(s_p, np.eye(3) / 3)


def einstein_A(lam, line_strength, degeneracy):
    return (16 * pi**3 * mu0 * mu_B**2 * line_strength
            / (3 * h * lam**3 * degeneracy))


A = einstein_A(wavelength, S_derived, g_upper)

# Golden rule as an explicit sum over photon modes of a periodic box.
# The box is n0 wavelengths long; modes in a shell of width dn stand for
# the energy delta function.
n0, dn = 50, 4
box = n0 * wavelength
axis = np.arange(-n0 - dn, n0 + dn + 1)
grid = np.array(np.meshgrid(axis, axis, axis, indexing="ij")).reshape(3, -1)
length = np.sqrt(np.sum(grid**2, axis=0))
keep = np.abs(length - n0) < dn / 2
unit = (grid[:, keep] / length[keep]).T
omega_modes = 2 * pi * c * length[keep] / box
field_squared = mu0 * hbar * omega_modes / (2 * box**3)
omega_width = 2 * pi * c * dn / box
mode_rates = []
for u in range(g_upper):
    rate = 0.0
    for low in range(g_lower):
        moment = mu_B * moments[:, low, u]
        # both polarizations together see the part transverse to k
        transverse = np.sum(np.abs(np.cross(unit, moment)) ** 2, axis=1)
        rate += (2 * pi / hbar**2
                 * np.sum(field_squared * transverse) / omega_width)
    mode_rates.append(rate)
mode_rates = np.array(mode_rates)
# 1 percent: finite shell width and the graininess of the mode lattice
assert np.all(np.abs(mode_rates / A - 1) < 0.01)
assert abs(A - 2.3e-6) < 0.05e-6

# True electron g factor: direct matrix elements against (g_s - 1)^2
S_true_g = strength(L + g_spin * S, lower, upper)
assert np.isclose(S_true_g / S_direct, (g_spin - 1) ** 2, rtol=1e-10)

# Scale of electric quadrupole emission with a generous orbital size
charge = 2
top = quad(lambda r: r**6 * np.exp(-charge * r), 0, np.inf)[0]
bottom = quad(lambda r: r**4 * np.exp(-charge * r), 0, np.inf)[0]
r_squared = top / bottom
assert np.isclose(r_squared, 30 / charge**2)
k = 2 * pi / wavelength
E2_scale = (const.e * c * k * r_squared * a0**2 / mu_B) ** 2
assert E2_scale < 1e-3

omega = 2 * pi * c / wavelength
A_short = einstein_A(157.5e-6, S_derived, g_upper)
A_long = einstein_A(158.5e-6, S_derived, g_upper)
A_wrong = einstein_A(wavelength, S_derived, g_lower)

print(f"wavelength (input): {wavelength * 1e6:.0f} micron")
print(f"upper degeneracy g_u: {g_upper}")
print(f"mu_0: {mu0:.5e} N/A^2")
print(f"mu_B: {mu_B:.5e} J/T")
print(f"h: {h:.5e} J s")
print(f"spin sum, lower level to all states: {total_spin_sum:.6f}")
print(f"projection factor gamma: {gamma:.6f}")
print(f"spin sum inside lower level: {inside_spin_sum:.6f}")
print(f"line strength, matrix elements: {S_direct:.6f} mu_B^2")
print(f"line strength, spin sums: {S_derived:.6f} mu_B^2")
print(f"share of each upper state: {shares[0]:.6f} mu_B^2")
print(f"angular frequency: {omega:.4e} rad/s")
print(f"wavelength cubed: {wavelength**3:.4e} m^3")
print(f"Einstein A: {A:.3e} 1/s")
print(f"lifetime 1/A: {1 / A:.3e} s = {1 / A / 86400:.2f} days")
for M, rate in zip((-1.5, -0.5, 0.5, 1.5), mode_rates):
    print(f"box-mode sum, upper M = {M:+.1f}: {rate:.3e} 1/s")
print(f"number of box wave vectors in the shell: {np.sum(keep)}")
print(f"A at 157.5 micron: {A_short:.3e} 1/s")
print(f"A at 158.5 micron: {A_long:.3e} 1/s")
print(f"electron g factor (magnitude): {g_spin:.6f}")
print(f"A ratio, true g factor to g = 2: {S_true_g / S_direct:.5f}")
print(f"A if wrongly divided by g = 2: {A_wrong:.3e} 1/s")
print(f"<r^2> hydrogenic 2p, charge 2: {r_squared:.2f} a0^2")
print(f"E2/M1 squared amplitude scale: {E2_scale:.1e}")
print("ALL CHECKS PASSED")
```

Printed output:

```
wavelength (input): 158 micron
upper degeneracy g_u: 4
mu_0: 1.25664e-06 N/A^2
mu_B: 9.27401e-24 J/T
h: 6.62607e-34 J s
spin sum, lower level to all states: 1.500000
projection factor gamma: -0.333333
spin sum inside lower level: 0.166667
line strength, matrix elements: 1.333333 mu_B^2
line strength, spin sums: 1.333333 mu_B^2
share of each upper state: 0.333333 mu_B^2
angular frequency: 1.1922e+13 rad/s
wavelength cubed: 3.9443e-12 m^3
Einstein A: 2.280e-06 1/s
lifetime 1/A: 4.387e+05 s = 5.08 days
box-mode sum, upper M = -1.5: 2.287e-06 1/s
box-mode sum, upper M = -0.5: 2.287e-06 1/s
box-mode sum, upper M = +0.5: 2.287e-06 1/s
box-mode sum, upper M = +1.5: 2.287e-06 1/s
number of box wave vectors in the shell: 125958
A at 157.5 micron: 2.301e-06 1/s
A at 158.5 micron: 2.258e-06 1/s
electron g factor (magnitude): 2.002319
A ratio, true g factor to g = 2: 1.00464
A if wrongly divided by g = 2: 4.559e-06 1/s
<r^2> hydrogenic 2p, charge 2: 7.50 a0^2
E2/M1 squared amplitude scale: 1.9e-05
ALL CHECKS PASSED
```
